# Why coherent photogalvanic writing compensates the phase mismatch of second-harmonic generation: a program that tests the result

```python
"""
RESULT UNDER TEST
A pump A (frequency w) and its second harmonic B (2w) drive a static current
that depends on optical phase only through theta = Dk*z + arg B - 2 arg A,
with Dk = k2 - 2*k1. The static field F it leaves behind therefore has the
period 2*pi/|d theta/dz| and phase-matches second-harmonic generation (SHG):
    F = Fm * 2|b|/(1+|b|^2) * sin(theta - psi),   b = B/Beq
    db/dz = Gamma0 * exp(-i psi) * b/(1+|b|^2)    (resonant part)
Fm: largest static field; Beq: SH amplitude at which the one-photon and
two-photon paths free equally many carriers; psi: phase lag of the current.
Fields are E = (1/2)[A exp(i k1 z - i w t) + B exp(i k2 z - 2 i w t) + c.c.].
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft, ifft
from scipy.integrate import cumulative_trapezoid, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

# ---------------------------------------------------------------------------
# Microscopic current law: one electron in a symmetric well, two-colour light.
# Model units: hbar = electron mass = |electron charge| = 1, binding energy 1/2.
# ---------------------------------------------------------------------------
PHOTON = 0.38
BINDING = 0.5


def well(x, lam, width):
    """Well with ground state sech(x/width)**lam, energy -lam^2/(2 width^2)."""
    return -lam * (lam + 1) / (2 * width**2) * (1 / np.cosh(x / width))**2


def electron_asymmetry_harmonics(lam, width):
    """Right-minus-left photoelectron yield, Fourier analysed in theta."""
    n_grid, dx, dt = 1536, 0.3, 0.1
    x = (np.arange(n_grid) - n_grid // 2) * dx
    k = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
    ground = (1 / np.cosh(x / width))**lam
    ground = ground / np.sqrt(np.sum(ground**2) * dx)
    theta = 2 * np.pi * np.arange(6)[:, None] / 6
    absorber = 0.5 * np.clip((np.abs(x) - 170) / 50, 0, 1)**2
    static_step = np.exp(-1j * dt * well(x, lam, width) - dt * absorber)
    kinetic_step = np.exp(-0.5j * dt * k**2)
    psi = np.repeat(ground[None, :].astype(complex), 6, axis=0)
    psi = ifft(np.exp(-0.25j * dt * k**2) * fft(psi, axis=1), axis=1)
    pump, harmonic, duration = 0.014, 5e-4, 35.0
    for t in np.arange(-150.0, 120.0, dt) + dt / 2:
        field = np.exp(-t**2 / (2 * duration**2)) * (
            pump * np.cos(PHOTON * t)
            + harmonic * np.cos(2 * PHOTON * t - theta))
        psi *= static_step * np.exp(-1j * dt * field * x)  # energy +x*E
        psi = ifft(kinetic_step * fft(psi, axis=1), axis=1)
    density = np.abs(psi)**2 * dx
    right = density[:, x > 15].sum(axis=1)
    left = density[:, x < -15].sum(axis=1)
    return np.fft.fft(right - left) / 6


def scattering_phase_difference(lam, width):
    """Even minus odd phase: cos(k|x|+a) and sgn(x) sin(k|x|+b); returns a-b."""
    energy = 2 * PHOTON - BINDING
    k, far = np.sqrt(2 * energy), 20.0

    def rhs(x, y):
        return [y[1], 2 * (well(x, lam, width) - energy) * y[0]]
    even = solve_ivp(rhs, (0, far), [1, 0], rtol=1e-9, atol=1e-11).y[:, -1]
    odd = solve_ivp(rhs, (0, far), [0, 1], rtol=1e-9, atol=1e-11).y[:, -1]
    a = np.arctan2(-even[1] / k, even[0]) - k * far
    b = np.arctan2(odd[0], odd[1] / k) - k * far
    return (a - b + np.pi / 2) % np.pi - np.pi / 2


lags, predicted_lags, even_content = [], [], []
for lam, width in [(1.0, 1.0), (0.5, 0.5)]:
    c = electron_asymmetry_harmonics(lam, width)
    lags.append(-np.angle(1j * c[1]))      # yield ~ + sin(theta - lag)
    predicted_lags.append(scattering_phase_difference(lam, width))
    even_content.append(max(abs(c[0]), abs(c[2])) / abs(c[1]))
    assert even_content[-1] < 0.02
    assert abs(lags[-1] - predicted_lags[-1]) < np.radians(4)  # pulse bandwidth
assert abs(lags[0]) < np.radians(4)        # no backscattering: pure sine
assert lags[1] > np.radians(15)            # backscattering: a real lag

# ---------------------------------------------------------------------------
# Waveguide parameters: round values, rough regime of silicon nitride guides
# ---------------------------------------------------------------------------
wavelength, n1, n2 = 1550e-9, 1.75, 1.90
length, area, width_core = 20e-3, 1e-12, 1.5e-6
pump_power, seed_power, equal_power = 1.0, 1e-6, 1e-4
chi3, field_max, chi2_residual = 3e-21, 3e7, 1e-14
c0, eps0 = const.c, const.epsilon_0
omega = 2 * np.pi * c0 / wavelength


def amplitude(power, index):
    return np.sqrt(2 * power / (area * index * eps0 * c0))


A = amplitude(pump_power, n1)
B_eq = amplitude(equal_power, n2)
dn = n2 - n1
delta_k = 2 * omega * dn / c0
period = 2 * np.pi / delta_k
G = 3 * omega * chi3 / (2 * n2 * c0)
gamma0 = G * A**2 * field_max / B_eq

# Static field plus cubic response: amplitude of the polarization at 2w
phase_t = 2 * np.pi * np.arange(64) / 64
cubic = (0.7 * np.cos(phase_t) + 0.2)**3
assert abs(2 * np.fft.rfft(cubic)[2].real / 64 - 3 * 0.2 * 0.7**2 / 2) < 1e-12

# Full second-order wave equation with a sine grating (lengths in micrometres)
k1u, k2u = omega * n1 / c0 * 1e-6, 2 * omega * n2 / c0 * 1e-6
Ku, Lu = k2u - 2 * k1u, 40 * period * 1e6
source_strength = (2 * omega / c0 * 1e-6)**2 * 3 * chi3 * field_max * A**2 / 2


def wave_rhs(z, y):
    source = np.sin(Ku * z) * np.exp(2j * k1u * z)
    return np.array([y[1], -k2u**2 * y[0] - source])


wave = solve_ivp(wave_rhs, (0, Lu), np.zeros(2, complex), method="DOP853",
                 rtol=1e-7, atol=1e-9).y[0, -1]
B_wave = source_strength * wave * np.exp(-1j * k2u * Lu)
B_slow = 0.5 * G * A**2 * field_max * Lu * 1e-6
assert abs(B_wave / B_slow - 1) < 0.01


# ---------------------------------------------------------------------------
# Writing in time, resolved along z, with no period assumed for the field
# ---------------------------------------------------------------------------
def write_grating(guide_length, seed, lag=0.0, chi2_uniform=0.0, ripple=0.0):
    """Start from F=0 and run for 60 relaxation times eps/sigma(pump only)."""
    count = int(16 * guide_length / period) + 1
    z = np.linspace(0, guide_length, count)
    dz = z[1] - z[0]
    local_dn = dn + ripple * np.sin(3 * np.pi * z / guide_length)
    mismatch = np.exp(1j * cumulative_trapezoid(
        2 * omega * local_dn / c0, dx=dz, initial=0))
    uniform = omega * chi2_uniform * A**2 / (2 * n2 * c0 * B_eq)
    f, dt, history = np.zeros(count), 0.3, []
    for _ in range(200):
        slope = 1j * (gamma0 * f + uniform) * np.conj(mismatch)
        b = seed + cumulative_trapezoid(slope, dx=dz, initial=0)
        carriers = 1 + np.abs(b)**2
        target = 2 * np.imag(b * mismatch * np.exp(-1j * lag)) / carriers
        f = target + (f - target) * np.exp(-carriers * dt)
        history.append(abs(b[-1])**2)
    assert abs(history[-1] / history[-20] - 1) < 1e-5   # steady state reached
    return z, f, b, mismatch


def zero_crossings(z, f):
    i = np.nonzero((f[:-1] >= 0) != (f[1:] >= 0))[0]
    return z[i] - f[i] * (z[i + 1] - z[i]) / (f[i + 1] - f[i])


def mean_period(z, f):
    zc = zero_crossings(z, f)
    return 2 * (zc[-1] - zc[0]) / (len(zc) - 1)


def saturated_law(b0):
    return lambertw(b0**2 * np.exp(b0**2 + 2 * gamma0 * length)).real


# Weak signal: gain, phase rotation and the matching shift of the grating
short = 1e-3
gains = []
for lag in (0.0, lags[1], np.radians(120)):
    z, f, b, _ = write_grating(short, 1e-4, lag=lag)
    growth = np.log(b[-1] / b[0])
    assert abs(growth - gamma0 * short * np.exp(-1j * lag)) < 0.03
    gains.append(growth.real / short)
    shift = 2 * np.pi / mean_period(z, f) - delta_k
    assert abs(shift + gamma0 * np.sin(lag)) < 0.05 * gamma0
    if lag == lags[1]:
        lag_shift = shift
assert gains[0] > gains[1] > 0 > gains[2]

# Seeded writing over the whole guide
b_seed = np.sqrt(seed_power / equal_power)
z, f_uniform, b, _ = write_grating(length, b_seed)
seeded_b2, seeded_period = abs(b[-1])**2, mean_period(z, f_uniform)
assert abs(seeded_period / period - 1) < 1e-4
assert abs(seeded_b2 / saturated_law(b_seed) - 1) < 0.01
field_peak = field_max * np.max(np.abs(f_uniform))
field_end = field_max * np.max(np.abs(f_uniform[-200:]))

# Self-started writing: no seed, only a weak uniform second-order response
free_wave = omega * chi2_residual * A**2 / (2 * n2 * c0 * delta_k)
z, f, b, _ = write_grating(length, 0.0, chi2_uniform=chi2_residual)
self_b2, self_period = abs(b[-1])**2, mean_period(z, f)
assert abs(self_period / period - 1) < 1e-4
assert abs(self_b2 / saturated_law(free_wave / B_eq) - 1) < 0.02

# Irregular guide: self-written grating against a uniform one
ripple = 5e-4
z, f, b, mismatch = write_grating(length, b_seed, ripple=ripple)
irregular_b2 = abs(b[-1])**2
zc = zero_crossings(z, f)
local_periods = (zc[100:] - zc[:-100]) / 50
assert abs(irregular_b2 / seeded_b2 - 1) < 0.01
assert abs(local_periods.min() * 2 * (dn + ripple) / wavelength - 1) < 2e-4
assert abs(local_periods.max() * 2 * (dn - ripple) / wavelength - 1) < 2e-4
b_control = b_seed + np.trapezoid(
    1j * gamma0 * f_uniform * np.conj(mismatch), z) if hasattr(
    np, "trapezoid") else b_seed + np.trapz(
    1j * gamma0 * f_uniform * np.conj(mismatch), z)
control_b2 = abs(b_control)**2
assert control_b2 < 0.3 * irregular_b2

# Readout tolerance of a uniform grating
half = brentq(lambda q: (np.sin(q) / q)**2 - 0.5, 1, 2)
full_width_k = 4 * half / length
grating = np.sin(delta_k * z)
on = abs(np.sum(grating * np.exp(-1j * delta_k * z)))**2
off = abs(np.sum(grating * np.exp(-1j * (delta_k + full_width_k / 2) * z)))**2
assert abs(off / on - 0.5) < 0.005
period_tolerance = period**2 * full_width_k / (2 * np.pi)
index_tolerance = full_width_k * c0 / (2 * omega)

# Transverse charge geometry: uniform current in a slab with insulating sides
m = 401
h = width_core / (m - 1)
matrix, load = np.zeros((m, m)), np.zeros(m)
for i in range(1, m - 1):
    matrix[i, i - 1:i + 2] = [1, -2 - (delta_k * h)**2, 1]
matrix[0, :3], matrix[-1, -3:] = [-1.5, 2, -0.5], [0.5, -2, 1.5]
load[0] = load[-1] = h
potential = np.linalg.solve(matrix, load)
centre_factor = (potential[m // 2 + 1] - potential[m // 2 - 1]) / (2 * h)
assert abs(centre_factor * np.cosh(delta_k * width_core / 2) - 1) < 1e-3

# Sizes of neglected effects; the four rough inputs are assumptions
breakdown, loss_db_cm, eps_optical, thermal_dn = 5e8, 0.2, 4.0, 2e-6
kerr_index = 3 * chi3 / (4 * n1**2 * eps0 * c0)
kerr_phase = 2 * omega / c0 * kerr_index * pump_power / area * length
lowering = np.sqrt(const.e * field_peak / (np.pi * eps0 * eps_optical))
boost = np.exp(lowering * const.e / (const.k * 300))
pump_loss = 1 - 10**(-loss_db_cm * length * 100 / 10)
to_mw = equal_power * 1e3

deg = np.degrees
print(f"Model photon energy / binding energy: {PHOTON/BINDING:.2f}")
print(f"Current lag, reflectionless well: {deg(lags[0]):.1f} deg")
print(f"  from scattering phases: {deg(predicted_lags[0]):.1f} deg")
print(f"Current lag, reflecting well: {deg(lags[1]):.1f} deg")
print(f"  from scattering phases: {deg(predicted_lags[1]):.1f} deg")
print(f"Largest even harmonic / first: {max(even_content):.1e}")
print(f"Pump wavelength: {wavelength*1e9:.0f} nm")
print(f"Effective indices at w, 2w: {n1:.2f}, {n2:.2f}")
print(f"Guide length: {length*1e3:.0f} mm")
print(f"Mode area: {area*1e12:.1f} um2; core width {width_core*1e6:.1f} um")
print(f"Pump power: {pump_power:.1f} W; SH seed {seed_power*1e6:.1f} uW")
print(f"SH power for equal carrier yield: {equal_power*1e3:.2f} mW")
print(f"chi3: {chi3:.1e} m2/V2; maximum field {field_max*1e-8:.2f} MV/cm")
print(f"Pump amplitude: {A*1e-8:.3f} MV/cm")
print(f"SH amplitude B_eq: {B_eq*1e-8:.2e} MV/cm")
print(f"Phase mismatch: {delta_k*1e-6:.4f} rad/um")
print(f"Predicted period: {period*1e6:.4f} um")
print(f"Coherence length: {period*5e5:.3f} um")
print(f"Weak-signal amplitude gain Gamma0: {gamma0*1e-3:.3f} per mm")
print(f"Wave equation / slow-amplitude SH: {abs(B_wave/B_slow):.5f}")
print(f"Simulated gain, lag 0: {gains[0]*1e-3:.3f} per mm")
print(f"Simulated gain, reflecting-well lag: {gains[1]*1e-3:.3f} per mm")
print(f"Simulated gain, lag 120 deg: {gains[2]*1e-3:.3f} per mm")
print(f"Grating wavevector shift, reflecting lag: {lag_shift*1e-3:.3f} rad/mm")
print(f"Seeded: written period {seeded_period*1e6:.4f} um")
print(f"Seeded: SH output {seeded_b2*to_mw:.3f} mW")
print(f"Seeded: Lambert-law output {saturated_law(b_seed)*to_mw:.3f} mW")
print(f"Peak static field: {field_peak*1e-8:.3f} MV/cm")
print(f"Static field amplitude at output: {field_end*1e-8:.3f} MV/cm")
print(f"Peak written chi2: {3*chi3*field_peak*1e12:.3f} pm/V")
print(f"Residual uniform chi2: {chi2_residual*1e12:.3f} pm/V")
print(f"Free SH wave it makes: {free_wave*1e-2:.2e} V/cm")
print(f"Self-started: written period {self_period*1e6:.4f} um")
print(f"Self-started: SH output {self_b2*to_mw:.3f} mW")
print(f"Irregular guide: index-difference ripple +/-{ripple:.1e}")
print(f"Irregular: shortest local period {local_periods.min()*1e6:.4f} um")
print(f"Irregular: longest local period {local_periods.max()*1e6:.4f} um")
print(f"Irregular, self-written: SH {irregular_b2*to_mw:.3f} mW")
print(f"Irregular, uniform grating: SH {control_b2*to_mw:.4f} mW")
print(f"Period tolerance, full width: {period_tolerance*1e9:.2f} nm")
print(f"Index-difference tolerance, full width: {index_tolerance:.2e}")
print(f"Transverse geometry factor at centre: {centre_factor:.3f}")
print(f"Pump depletion: {seeded_b2*equal_power/pump_power*100:.3f} %")
print(f"Kerr phase in theta over guide: {kerr_phase:.4f} rad")
print(f"Assumed loss: {loss_db_cm:.1f} dB/cm; pump lost {pump_loss*100:.1f} %")
print(f"Assumed breakdown field: {breakdown*1e-8:.0f} MV/cm")
print(f"Breakdown / peak static field: {breakdown/field_peak:.1f}")
print(f"Assumed optical permittivity: {eps_optical:.1f}")
print(f"Poole-Frenkel barrier lowering: {lowering:.3f} eV")
print(f"  dark-emission factor at 300 K, escape along the field only: {boost:.1e}")
print(f"Assumed thermal index-difference slope: {thermal_dn:.1e} per K")
print(f"Readout temperature full width: {index_tolerance/thermal_dn:.1f} K")
print("every check passed")
```

Output:

```
Model photon energy / binding energy: 0.76
Current lag, reflectionless well: 0.1 deg
  from scattering phases: 0.0 deg
Current lag, reflecting well: 36.1 deg
  from scattering phases: 35.7 deg
Largest even harmonic / first: 7.2e-06
Pump wavelength: 1550 nm
Effective indices at w, 2w: 1.75, 1.90
Guide length: 20 mm
Mode area: 1.0 um2; core width 1.5 um
Pump power: 1.0 W; SH seed 1.0 uW
SH power for equal carrier yield: 0.10 mW
chi3: 3.0e-21 m2/V2; maximum field 0.30 MV/cm
Pump amplitude: 0.207 MV/cm
SH amplitude B_eq: 1.99e-03 MV/cm
Phase mismatch: 1.2161 rad/um
Predicted period: 5.1667 um
Coherence length: 2.583 um
Weak-signal amplitude gain Gamma0: 0.623 per mm
Wave equation / slow-amplitude SH: 1.00001
Simulated gain, lag 0: 0.623 per mm
Simulated gain, reflecting-well lag: 0.503 per mm
Simulated gain, lag 120 deg: -0.311 per mm
Grating wavevector shift, reflecting lag: -0.366 rad/mm
Seeded: written period 5.1667 um
Seeded: SH output 1.745 mW
Seeded: Lambert-law output 1.745 mW
Peak static field: 0.300 MV/cm
Static field amplitude at output: 0.134 MV/cm
Peak written chi2: 0.270 pm/V
Residual uniform chi2: 0.010 pm/V
Free SH wave it makes: 3.78e-02 V/cm
Self-started: written period 5.1667 um
Self-started: SH output 0.230 mW
Irregular guide: index-difference ripple +/-5.0e-04
Irregular: shortest local period 5.1495 um
Irregular: longest local period 5.1840 um
Irregular, self-written: SH 1.745 mW
Irregular, uniform grating: SH 0.0026 mW
Period tolerance, full width: 1.18 nm
Index-difference tolerance, full width: 3.43e-05
Transverse geometry factor at centre: 0.692
Pump depletion: 0.175 %
Kerr phase in theta over guide: 0.0449 rad
Assumed loss: 0.2 dB/cm; pump lost 8.8 %
Assumed breakdown field: 5 MV/cm
Breakdown / peak static field: 16.7
Assumed optical permittivity: 4.0
Poole-Frenkel barrier lowering: 0.208 eV
  dark-emission factor at 300 K, escape along the field only: 3.1e+03
Assumed thermal index-difference slope: 2.0e-06 per K
Readout temperature full width: 17.2 K
every check passed
```
